# Halogen spin-orbit splittings: extracting zeta, fitting Z, extrapolating to astatine

## Question

I am given the fine-structure splittings of the ground configurations of four halogen atoms:

| Atom | $Z$ | Splitting $\Delta$ (cm$^{-1}$) |
|---|---:|---:|
| F | 9 | 404 |
| Cl | 17 | 882 |
| Br | 35 | 3685 |
| I | 53 | 7603 |

I have to extract the spin-orbit parameter $\zeta$ of the valence $p$ shell, fit $\zeta=AZ^p$, and extrapolate to astatine, $Z=85$.

I am stuck in three places. I know how to treat one $p$ electron, but these atoms have five. I also remember that spin-orbit coupling grows as $Z^4$, yet scaling the iodine splitting that way gives about $50\,000$ cm$^{-1}$ for astatine, and the four data points do not follow $Z^4$ at all. Finally, if I do get an exponent from the data, how far should I trust it at $Z=85$?

## Answer

### From five electrons to one hole

Take the spin-orbit operator within the $p$ shell as

$$
H_{\rm so}=\zeta\sum_i \mathbf l_i\cdot\mathbf s_i ,
$$

with angular momenta in units of $\hbar$, so that $\zeta$ is an energy. Treat it to first order: all six $p$ spin orbitals share one radial function, and mixing with other configurations is neglected.

For one electron, $\mathbf j=\mathbf l+\mathbf s$. Squaring gives $\mathbf j^2=\mathbf l^2+\mathbf s^2+2\,\mathbf l\cdot\mathbf s$, hence

$$
\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right].
$$

With $l=1$ and $s=1/2$,

$$
j=\tfrac32:\quad \tfrac12\left(\tfrac{15}{4}-2-\tfrac34\right)=\tfrac12,
\qquad
j=\tfrac12:\quad \tfrac12\left(\tfrac34-2-\tfrac34\right)=-1 .
$$

There are four spin orbitals at $+\zeta/2$ and two at $-\zeta$. A full shell therefore has spin-orbit energy $4(\zeta/2)+2(-\zeta)=0$.

A $p^5$ state is a full shell with one electron removed, so its spin-orbit energy is zero minus the energy of the missing electron:

$$
E(J=\tfrac32)=-\frac{\zeta}{2},\qquad E(J=\tfrac12)=+\zeta .
$$

The labels $J$ follow because a full shell has total $M=0$. Removing an electron with projection $m$ leaves $M=-m$, so the four states with a $p_{3/2}$ hole form a $J=3/2$ level, and the two with a $p_{1/2}$ hole form a $J=1/2$ level.

Electron repulsion does not alter the gap at this order. The six $p^5$ states all belong to one term, $^2P$, and the repulsion, which is unchanged by separate rotations of space and spin, shifts them equally. Thus

$$
\Delta=E(\tfrac12)-E(\tfrac32)=\zeta+\frac{\zeta}{2}=\frac32\zeta,
\qquad
\zeta=\frac23\Delta .
$$

For positive $\zeta$ the ground level is $J=3/2$. For fluorine, $\zeta=2(404)/3=269.3$ cm$^{-1}$. The others follow in the same way:

| Atom | $\zeta$ (cm$^{-1}$) | $x=\ln Z$ | $y=\ln(\zeta/\mathrm{cm}^{-1})$ |
|---|---:|---:|---:|
| F | 269.3 | 2.1972 | 5.5959 |
| Cl | 588.0 | 2.8332 | 6.3767 |
| Br | 2456.7 | 3.5553 | 7.8066 |
| I | 5068.7 | 3.9703 | 8.5308 |

For a heavy atom the first-order assumptions weaken, and $2\Delta/3$ is then an effective parameter that absorbs higher-order effects.

### Fitting the exponent

Taking the logarithm of $\zeta=AZ^p$ gives a straight line,

$$
y=b+px,\qquad b=\ln(A/\mathrm{cm}^{-1}).
$$

I use an unweighted fit in the logarithms. Since a small change obeys $\delta\ln\zeta=\delta\zeta/\zeta$, this gives equal weight to equal relative deviations. Minimize

$$
S(b,p)=\sum_i(y_i-b-px_i)^2 .
$$

Setting $\partial S/\partial b=-2\sum_i(y_i-b-px_i)=0$ gives $b=\bar y-p\bar x$, where bars denote means over the four atoms. With this $b$, each deviation becomes $(y_i-\bar y)-p(x_i-\bar x)$. Setting the derivative with respect to $p$ to zero then gives

$$
\sum_i(x_i-\bar x)\left[(y_i-\bar y)-p(x_i-\bar x)\right]=0,
$$

$$
p=\frac{S_{xy}}{S_{xx}},\qquad
S_{xy}=\sum_i(x_i-\bar x)(y_i-\bar y),\qquad
S_{xx}=\sum_i(x_i-\bar x)^2 .
$$

The means are $\bar x=3.1390$ and $\bar y=7.0775$, and the sums are $S_{xx}=1.8448$ and $S_{xy}=3.1213$. Therefore

$$
p=\frac{3.1213}{1.8448}=1.692,
$$

$$
b=7.0775-1.6919(3.1390)=1.767,\qquad A=e^b=5.85\ \mathrm{cm}^{-1}.
$$

Fitting $\Delta$ instead of $\zeta$ would give the same $p$. The factor $3/2$ adds a constant to every $y_i$, which cancels in $y_i-\bar y$.

### The astatine estimate

Keeping extra digits until the end,

$$
\zeta_{\rm At}=5.8512\times85^{1.6919}\ \mathrm{cm}^{-1}
\approx1.08\times10^4\ \mathrm{cm}^{-1},
$$

$$
\Delta_{\rm At}=\frac32\zeta_{\rm At}
\approx1.6\times10^4\ \mathrm{cm}^{-1}\approx2.0\ \mathrm{eV}.
$$

This answers the exercise as set. Whether it is a good prediction is a separate question.

### What the four points say about the fit

The residuals $y_i-b-px_i$ are $+0.112$, $-0.183$, $+0.025$ and $+0.047$ from F to I. The chlorine value of $\zeta$ lies about 17 percent below the fitted one.

To turn this scatter into an error for $p$, note that $p=\sum_i(x_i-\bar x)y_i/S_{xx}$, because $\sum_i(x_i-\bar x)\bar y=0$. If the $y_i$ had independent errors of variance $\sigma^2$, the variance of $p$ would be $\sigma^2\sum_i(x_i-\bar x)^2/S_{xx}^2=\sigma^2/S_{xx}$. The residuals obey the two minimum conditions, so two of their four degrees of freedom remain, and $\sigma^2$ is estimated by the sum of squared residuals divided by 2. This gives a standard error of 0.12, or $p=1.69\pm0.12$.

That error is a measure of scatter, not a confidence limit on the astatine value. The deviations come from differences in atomic structure and need not be random. The exponent between neighbouring atoms,

$$
p_{ab}=\frac{\ln(\zeta_b/\zeta_a)}{\ln(Z_b/Z_a)},
$$

is 1.23 for F–Cl, 1.98 for Cl–Br and 1.75 for Br–I. There is no single exponent down the group.

A useful trial is to hide iodine. A fit to F, Cl and Br predicts an iodine splitting of 6710 cm$^{-1}$, which is 12 percent below the given 7603 cm$^{-1}$. A line through Br and I alone gives $1.73\times10^4$ cm$^{-1}$ for astatine. The two astatine estimates differ modestly, but their agreement does not bound the error, since both assume that the earlier trend continues.

### Where $Z^4$ comes from

In atomic units ($\hbar=m_e=e=1$, with $c\approx137$), write the Dirac equation for a potential $V(r)$ with upper component $\phi$, lower component $\chi$, and energy $\varepsilon$ measured without the rest energy:

$$
(\varepsilon-V)\phi=c\,\boldsymbol\sigma\cdot\mathbf p\,\chi,
\qquad
(2c^2+\varepsilon-V)\chi=c\,\boldsymbol\sigma\cdot\mathbf p\,\phi .
$$

For $|\varepsilon-V|\ll2c^2$ (a condition that fails close to the nucleus, at $r\lesssim Z/(2c^2)$, a region that grows with $Z$), the second equation gives

$$
\chi\approx\frac1{2c}\left(1-\frac{\varepsilon-V}{2c^2}\right)
\boldsymbol\sigma\cdot\mathbf p\,\phi .
$$

Inserted in the first equation, the part containing $V$ is $(\boldsymbol\sigma\cdot\mathbf p)V(\boldsymbol\sigma\cdot\mathbf p)/(4c^2)$. Since $\mathbf p=-i\nabla$, moving $V$ to the left produces an extra term, which the identity $(\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$ splits in two:

$$
-\frac{i}{4c^2}(\boldsymbol\sigma\cdot\nabla V)(\boldsymbol\sigma\cdot\mathbf p)
=-\frac{i}{4c^2}\nabla V\cdot\mathbf p
+\frac1{4c^2}\boldsymbol\sigma\cdot(\nabla V\times\mathbf p).
$$

The last term is the spin-dependent one. The other corrections at this order, including the one from normalizing $\phi$, involve $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$ and do not depend on spin. With $\nabla V=V'\mathbf r/r$, $\mathbf l=\mathbf r\times\mathbf p$ and $\boldsymbol\sigma=2\mathbf s$,

$$
H_{\rm so}=\frac{1}{2c^2}\frac{V'(r)}{r}\,\mathbf l\cdot\mathbf s,
\qquad
\zeta=\frac1{2c^2}\left\langle\frac{V'(r)}{r}\right\rangle .
$$

For a bare nucleus, $V=-Z/r$ and $V'=Z/r^2$, so $\zeta=Z\langle r^{-3}\rangle/(2c^2)$. At fixed quantum numbers, lengths in a one-electron atom scale as $1/Z$, so $\langle r^{-3}\rangle\propto Z^3$. The product is $Z^4$. This holds to first order with nonrelativistic orbitals; in heavy one-electron ions the exact Dirac splitting grows somewhat faster.

This law compares one-electron ions in the same orbital. The halogens are neutral, their valence shell changes from $2p$ to $5p$, and the other electrons screen the nucleus. The argument that the whole orbital shrinks as $1/Z$ does not apply to them.

To see what replaces it, define an effective charge by

$$
Z_{\rm eff}=\frac{\langle V'/r\rangle}{\langle r^{-3}\rangle},
\qquad\text{so that}\qquad
\zeta=\frac{Z_{\rm eff}\langle r^{-3}\rangle}{2c^2}.
$$

I computed both factors with a nonrelativistic, self-consistent mean-field model using local-density exchange:

| Atom | $\langle r^{-3}\rangle$ (bohr$^{-3}$) | $Z_{\rm eff}$ |
|---|---:|---:|
| F | 7.75 | 7.5 |
| Cl | 7.50 | 15.2 |
| Br | 13.5 | 32.9 |
| I | 16.6 | 50.8 |
| At | 24.6 | 82.6 |

Fits over F to I give exponents of 0.47 for $\langle r^{-3}\rangle$ and 1.08 for $Z_{\rm eff}$. The fitted slope is linear in the $y_i$, so the exponents add to 1.55 for $\zeta$ in this model. The effective charge grows roughly as $Z$; the factor that fails to follow the one-electron law is $\langle r^{-3}\rangle$, with 0.47 in place of 3. The table also accounts for the weak rise from F to Cl: $\langle r^{-3}\rangle$ falls slightly there, although $Z$ nearly doubles.

### Is the astatine value too low?

For an independent estimate I solved the radial Dirac equation self-consistently for all five atoms, again with local-density exchange and a spherically averaged $p^5$ shell. The quantity compared with $\Delta$ is the orbital gap $\varepsilon(p_{3/2})-\varepsilon(p_{1/2})$. To first order this equals $\zeta/2-(-\zeta)=3\zeta/2$, the same as the $p^5$ splitting.

The model leaves out correlation, the Breit interaction, quantum electrodynamic corrections and the coupling of the open shell beyond its average. Its exchange also contains a self-interaction error. It is therefore a diagnostic, not a reference value.

The next table sets the Dirac gap beside the first-order value $3\zeta/2$ from the nonrelativistic model. All atoms use a Gaussian nucleus of 5 fm root-mean-square radius. The two astatine entries lie about 3 cm$^{-1}$ below their fully converged values. A point nucleus would raise the astatine gap by about 6 cm$^{-1}$, and adding local correlation would raise it by about 2.4 percent while changing the ratio by less than 0.01.

| Atom | Dirac gap (cm$^{-1}$) | First order (cm$^{-1}$) | Ratio |
|---|---:|---:|---:|
| F | 511 | 510 | 1.002 |
| Cl | 1007 | 1000 | 1.007 |
| Br | 4035 | 3883 | 1.039 |
| I | 8142 | 7394 | 1.101 |
| At | 23820 | 17774 | 1.340 |

Relative to the given splittings, the Dirac gaps are too large by 26, 14, 9.5 and 7 percent from F to I. For astatine the model gives about $2.4\times10^4$ cm$^{-1}$, which is 1.48 times the extrapolated value. Even if the astatine gap were too large by the same 26 percent as in fluorine, correcting for it would leave about $1.9\times10^4$ cm$^{-1}$, still above both extrapolations. This is a plausibility argument, not a strict lower bound.

Part of the shortfall is relativistic. The ratio in the last column rises from nearly 1 in fluorine to 1.34 in astatine. It includes both the response of the valence orbital beyond first order and the relativistic change of the self-consistent potential; in this model they act in opposite directions. For astatine the Dirac gap in the fixed nonrelativistic potential is about 1.69 times the first-order value, and self-consistency then multiplies it by about 0.79, so 1.34 is a net figure. A power law fitted to F–I, where the enhancement reaches only 10 percent, has little information about a 34 percent effect.

Relativity is not the whole explanation. I applied the same four-point fit to the model's own values, which removes the mismatch between model and data. The astatine value then exceeds its extrapolation by a factor of 1.46 in the Dirac model, but also by 1.20 in the first-order model, where the relativistic enhancement is absent.

The two factors of $\zeta$ show where most of that 1.20 arises. From I to At, $\langle r^{-3}\rangle$ increases by $24.57/16.62=1.48$, whereas its fitted exponent predicts $(85/53)^{0.474}=1.25$. The effective charge increases by $82.55/50.75=1.63$, slightly less than the predicted $(85/53)^{1.078}=1.66$. Together these give $(1.48/1.25)(1.63/1.66)\approx1.16$; the remaining factor of about 1.04 arises because the model's iodine value itself lies above the four-point line from which the 1.20 is measured. The excess is thus mainly in $\langle r^{-3}\rangle$, which weights the valence density near the nucleus. The exponents of $\langle r^{-3}\rangle$ between neighbouring atoms are $-0.05$ for F–Cl, 0.81 for Cl–Br, 0.51 for Br–I and 0.83 for I–At. The fitted 0.47 is pulled down by the F–Cl step, while the I–At step resembles Cl–Br. The calculation does not isolate why the steps differ.

For the exercise, report $p\approx1.7$ and $\Delta_{\rm At}\approx1.6\times10^4$ cm$^{-1}$. As a physical prediction, add that the value is probably too low: it lies about one third below the Dirac mean-field result. The numerical check below contains the fit and the model calculations.

## Computed results

```
p^5 levels / zeta: [-0.5 -0.5 -0.5 -0.5  1.   1. ]
F: Z=9, Delta=404 cm^-1, zeta=269.3 cm^-1
  ln Z=2.1972, ln(zeta/cm^-1)=5.5959, fit zeta=240.8 cm^-1, log residual=+0.1118
Cl: Z=17, Delta=882 cm^-1, zeta=588.0 cm^-1
  ln Z=2.8332, ln(zeta/cm^-1)=6.3767, fit zeta=706.4 cm^-1, log residual=-0.1834
Br: Z=35, Delta=3685 cm^-1, zeta=2456.7 cm^-1
  ln Z=3.5553, ln(zeta/cm^-1)=7.8066, fit zeta=2396.8 cm^-1, log residual=+0.0247
I: Z=53, Delta=7603 cm^-1, zeta=5068.7 cm^-1
  ln Z=3.9703, ln(zeta/cm^-1)=8.5308, fit zeta=4836.5 cm^-1, log residual=+0.0469
Mean ln Z=3.1390, mean ln zeta=7.0775
Centred sums: Sxx=1.8448, Sxy=3.1213
Exponent p=1.6919, fit standard error=0.1152
ln(A/cm^-1)=1.7666, A=5.8512 cm^-1
At extrapolated zeta=10755 cm^-1
At extrapolated Delta=16132 cm^-1 = 2.000 eV
Pair exponents F-Cl, Cl-Br, Br-I: [1.228 1.98  1.745]
I predicted from F, Cl, Br: Delta=6710 cm^-1, error=-11.7 percent
At from Br-I line: Delta=17340 cm^-1
At from I with Z^4: Delta=50299 cm^-1
Bare Z=53 2p gap: numerical=14.49399, analytic=14.49448 hartree
Model: Dirac Delta, first-order Delta in cm^-1; their ratio
F: 511, 510; 1.002
  <r^-3>=7.753 bohr^-3, Z_eff=7.50
Cl: 1007, 1000; 1.007
  <r^-3>=7.501 bohr^-3, Z_eff=15.21
Br: 4035, 3883; 1.039
  <r^-3>=13.477 bohr^-3, Z_eff=32.87
I: 8142, 7394; 1.101
  <r^-3>=16.621 bohr^-3, Z_eff=50.75
At: 23820, 17774; 1.340
  <r^-3>=24.565 bohr^-3, Z_eff=82.55
Dirac model error for F, Cl, Br, I in percent: [26.4 14.2  9.5  7.1]
Model exponents: <r^-3> 0.474, Z_eff 1.078, first-order Delta 1.552, Dirac Delta 1.602
At model value / its four-point extrapolation: Dirac 1.456, first order 1.202
At Dirac model / extrapolation of given data=1.477
I gap change with larger basis=0.0019 percent
```
